# Valley Selection in Tunneling through a Metal Contact on (100) Silicon: test program

```python
"""
Field emission through the depletion barrier of an n-type (100) silicon contact.
Result under test: the four valleys with light normal mass carry the share
    s = 1 / (1 + 0.5*sqrt(MT/ML)*I_heavy/I_light),
where I is the integral of exp(-S(E)) over occupied normal energies E, and
    S = [sqrt(V(V-E)) - E*arccosh(sqrt(V/E))]/E00.
V: band bending; E00: tunneling energy; MT, ML: transverse and longitudinal
masses in electron masses; zeta: Fermi energy above the bulk band edge.
Internal units: eV, nm, electron charge. Material inputs are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

HB = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
MT, ML = 0.19, 0.92
PERMITTIVITY = 11.7
EPS = PERMITTIVITY * const.epsilon_0 / const.e * 1e-9  # e/(V nm)
PHI = 0.5
DOPING_CM = 1e20
N = DOPING_CM * 1e-21
LATTICE = 0.543
VALLEY_FRACTION = 0.85
METAL_FERMI = 10.0
ALPHA = 0.5
GAP = 1.1
TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e
MD = (ML * MT**2)**(1 / 3)


def fermi_energy(density, kt=0.0):
    if kt == 0:
        return HB / MD * (3 * np.pi**2 * density / 6)**(2 / 3)
    root_e = (np.arange(4000) + 0.5) * np.sqrt(2.0) / 4000
    step = np.sqrt(2.0) / 4000

    def excess(zeta):
        occupied = 2 * root_e**2 * expit((zeta - root_e**2) / kt)
        total = 6 / (2 * np.pi**2) * (MD / HB)**1.5 * occupied.sum() * step
        return total / density - 1
    return brentq(excess, -0.6, 1.0)


def tunneling_energy(mass, density):
    return 0.5 * np.sqrt(2 * HB * density / (EPS * mass))


def action_formula(energy, mass, density, top):
    e = np.minimum(energy, top)
    bracket = np.sqrt(top * (top - e)) - e * np.arccosh(np.sqrt(top / e))
    return bracket / tunneling_energy(mass, density)


def action_sum(energy, mass, profile, widths, alpha=0.0):
    gap = np.clip(profile[None, :] - energy[:, None], 0, None)
    return 2 * np.sqrt(mass * gap * (1 - alpha * gap) / HB) @ widths


def barrier(density, zeta, image=False, cells=3000):
    top = PHI + zeta
    width = np.sqrt(2 * EPS * top / density)
    z = (np.arange(cells) + 0.5) * width / cells
    profile = top * (1 - z / width)**2
    if image:
        profile = profile - 1 / (16 * np.pi * EPS * z)
    return top, width, profile, np.full(cells, width / cells)


def energy_grid(zeta, top, kt=0.0, cells=600):
    upper = zeta if kt == 0 else top + 20 * kt
    energy = (np.arange(cells) + 0.5) * upper / cells
    occupation = np.ones(cells) if kt == 0 else expit((zeta - energy) / kt)
    return energy, occupation * upper / cells


def share(light, heavy):
    four = 4 * np.sqrt(ML * MT) * light
    return four / (four + 2 * MT * heavy)


def channel_density(light, heavy):
    return (4 * np.sqrt(ML * MT) * light + 2 * MT * heavy) / (4 * np.pi * HB)


def resistivity(channels):
    return 1 / (2 * const.e**2 / const.h * channels * 1e14)


def formula_integrals(density, kt=0.0, cells=600):
    zeta = fermi_energy(density, kt)
    top = PHI + zeta
    energy, weight = energy_grid(zeta, top, kt, cells)
    return [np.sum(weight * np.exp(-action_formula(energy, m, density, top)))
            for m in (MT, ML)]


def profile_integrals(kt=0.0, image=False, alpha=0.0):
    zeta = fermi_energy(N, kt)
    top, _, profile, widths = barrier(N, zeta, image)
    energy, weight = energy_grid(zeta, top, kt)
    return [np.sum(weight * np.exp(-action_sum(energy, m, profile, widths, alpha)))
            for m in (MT, ML)]


def wave_transmission(energy, mass, density, top, metal_kinetic, steps=3000):
    """Integrate the effective-mass wave equation from metal into silicon."""
    width = np.sqrt(2 * EPS * top / density)
    h = width / steps
    k_metal = np.sqrt(metal_kinetic / HB)
    psi = np.ones(len(energy), complex)
    slope_over_mass = -1j * k_metal * psi

    def derivative(z, p, q):
        return mass * q, (top * (1 - z / width)**2 - energy) / HB * p

    for i in range(steps):
        z, p, q = i * h, psi, slope_over_mass
        a, b = derivative(z, p, q)
        c, d = derivative(z + h / 2, p + h * a / 2, q + h * b / 2)
        e, f = derivative(z + h / 2, p + h * c / 2, q + h * d / 2)
        g, r = derivative(z + h, p + h * e, q + h * f)
        psi = p + h * (a + 2 * c + 2 * e + g) / 6
        slope_over_mass = q + h * (b + 2 * d + 2 * f + r) / 6
    k = np.sqrt(mass * energy / HB)
    incoming = (psi + 1j * mass * slope_over_mass / k) / 2
    return k_metal / (k / mass * np.abs(incoming)**2)


# Main barrier and comparison of closed and integrated actions.
zeta = fermi_energy(N)
top, width, profile, widths = barrier(N, zeta)
energy, weight = energy_grid(zeta, top)
numerical_actions = {m: action_sum(energy, m, profile, widths) for m in (MT, ML)}
for mass in (MT, ML):
    closed = action_formula(energy, mass, N, top)
    assert np.allclose(closed, numerical_actions[mass], rtol=2e-4)
light, heavy = formula_integrals(N)
main_share = share(light, heavy)
channels = channel_density(light, heavy)

# Six explicit valley sums check filling, in-plane supply and current share.
grid_size = 600
k_max = np.sqrt(ML * zeta / HB) * 1.001
k_axis = -k_max + (np.arange(grid_size) + 0.5) * 2 * k_max / grid_size
kx, ky = np.meshgrid(k_axis, k_axis, indexing="ij")
area = (2 * k_max / grid_size)**2 / (2 * np.pi)**2
sum_density = sum_four = sum_two = 0.0
for long_axis in range(3):
    masses = [MT, MT, MT]
    masses[long_axis] = ML
    normal_energy = zeta - HB * (kx**2 / masses[0] + ky**2 / masses[1])
    allowed = normal_energy[normal_energy > 0]
    actions = np.interp(allowed, energy, numerical_actions[masses[2]])
    transmitted = 2 * np.exp(-actions).sum() * area
    sum_density += 2 * np.sum(2 * np.sqrt(masses[2] * allowed / HB) / np.pi) * area
    if long_axis == 2:
        sum_two += transmitted
    else:
        sum_four += transmitted
assert abs(sum_density / N - 1) < 5e-3  # finite momentum grid
assert abs((sum_four + sum_two) / channels - 1) < 5e-3
assert abs(sum_four / (sum_four + sum_two) - main_share) < 1e-4

# Fermi-level values give a lower bound on the four-valley share.
s_light, s_heavy = [float(action_formula(zeta, m, N, top)) for m in (MT, ML)]
t_light, t_heavy = np.exp(-s_light), np.exp(-s_heavy)
bound = share(t_light, t_heavy)
supply_limit = share(1.0, 1.0)
assert main_share > bound > 0.99

# A thick barrier tests the WKB exponent and the interface prefactor.
test_density, test_top, test_energy = 1e-3, 0.6, 0.1
wave_errors = []
for mass in (MT, ML):
    exact = wave_transmission(np.array([test_energy]), mass, test_density,
                              test_top, METAL_FERMI)[0]
    v_metal = np.sqrt(METAL_FERMI / HB)
    v_barrier = np.sqrt((test_top - test_energy) / (HB * mass))
    prefactor = 4 * v_metal * v_barrier / (v_metal**2 + v_barrier**2)
    predicted = prefactor * np.exp(-action_formula(test_energy, mass,
                                                  test_density, test_top))
    error = abs(np.log(exact / predicted))
    wave_errors.append(error)
    # The first semiclassical correction is of order E00/E.
    assert error < tunneling_energy(mass, test_density) / test_energy

# Smallest parallel momentum of the four valley centers, unreconstructed (1x1) surface.
unit = 2 * np.pi / LATTICE
k_parallel = min(unit * np.hypot(VALLEY_FRACTION + i + j, i - j)
                 for i in range(-3, 4) for j in range(-3, 4))
metal_threshold = HB * k_parallel**2
assert METAL_FERMI > metal_threshold

# Wave solution for the actual contact.
wave_light = np.sum(weight * wave_transmission(
    energy, MT, N, top, METAL_FERMI - metal_threshold))
wave_heavy = np.sum(weight * wave_transmission(energy, ML, N, top, METAL_FERMI))
wave_share = share(wave_light, wave_heavy)
wave_resistivity = resistivity(channel_density(wave_light, wave_heavy))

# Neglected effects, separately and in combination.
image_parts = profile_integrals(image=True)
nonparabolic_parts = profile_integrals(alpha=ALPHA)
warm_parts = profile_integrals(kt=KT)
combined_parts = profile_integrals(kt=KT, image=True, alpha=ALPHA)
image_profile = barrier(N, zeta, image=True)[2]
image_lowering = top - image_profile.max()

# Thomas-Fermi carriers soften the inner edge of the depletion layer.
cells = 4000
du = top / cells
u = (np.arange(cells) + 0.5) * du
charge = 1 - np.clip(1 - u / zeta, 0, None)**1.5
field = np.sqrt(2 * N / EPS * (np.cumsum(charge) - charge / 2) * du)
screened_parts = [np.sum(weight * np.exp(-action_sum(energy, m, u, du / field)))
                  for m in (MT, ML)]
variants = [image_parts, nonparabolic_parts, warm_parts, screened_parts,
            combined_parts]
assert all(share(*parts) > 0.95 for parts in variants)
assert wave_share > 0.95

# Heavy doping weakens selection; light doping at 300 K is mainly thermionic.
dopings = [3e19, 1e20, 3e20, 1e21]
doping_shares = [share(*formula_integrals(n * 1e-21)) for n in dopings]
assert np.all(np.diff(doping_shares) < 0)
thermionic_share = share(*formula_integrals(1e15 * 1e-21, KT, cells=20000))
# Transmission is set to 1 above the barrier top, which omits reflection there;
# a small tunneling contribution remains just below the top.
assert supply_limit < thermionic_share < supply_limit + 0.03
assert top < GAP


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Barrier above metal Fermi level", PHI, "eV")
show("Donor density", DOPING_CM, "cm^-3")
show("Transverse mass (rough)", MT, "electron masses")
show("Longitudinal mass (rough)", ML, "electron masses")
show("Relative permittivity (rough)", PERMITTIVITY)
show("Density-of-states mass per valley", MD, "electron masses")
show("Bulk Fermi energy at 0 K", zeta, "eV")
show("Total band bending", top, "eV")
show("Rough silicon gap", GAP, "eV")
show("Depletion width", width, "nm")
show("Depletion width converted", width * 10, "angstrom")
show("Peak field", 2 * top / width * 10, "MV/cm")
show("E00, light normal mass", tunneling_energy(MT, N), "eV")
show("E00, heavy normal mass", tunneling_energy(ML, N), "eV")
show("Action at Fermi level, light", s_light)
show("Action at Fermi level, heavy", s_heavy)
show("Action ratio heavy/light", s_heavy / s_light)
show("WKB transmission, light", t_light)
show("WKB transmission, heavy", t_heavy)
show("Transmission ratio light/heavy", t_light / t_heavy)
show("Supply ratio four/two valleys", 2 * np.sqrt(ML / MT))
show("Energy integral, light", light * 1000, "meV")
show("Energy integral, heavy", heavy * 1000, "meV")
show("Four-valley share, supply only", 100 * supply_limit, "%")
show("Four-valley share, lower bound", 100 * bound, "%", 5)
show("Four-valley share, WKB at 0 K", 100 * main_share, "%", 5)
show("Six-valley sum share", 100 * sum_four / (sum_four + sum_two), "%", 5)
show("WKB contact resistivity at 0 K", resistivity(channels), "ohm cm2")
show("Two-valley-only resistivity", resistivity(channel_density(0, heavy)), "ohm cm2")
show("Thick-barrier log error, light", wave_errors[0])
show("Thick-barrier log error, heavy", wave_errors[1])
show("Chosen metal Fermi energy", METAL_FERMI, "eV")
show("Four-valley parallel wavevector", k_parallel, "nm^-1")
show("Free-electron threshold at valley center", metal_threshold, "eV")
show("Wave-equation share at 0 K", 100 * wave_share, "%", 5)
show("Wave-equation resistivity at 0 K", wave_resistivity, "ohm cm2")
show("Image-force barrier lowering", image_lowering, "eV")
show("Share with image force", 100 * share(*image_parts), "%", 5)
show("Resistivity with image force", resistivity(channel_density(*image_parts)), "ohm cm2")
show("Nonparabolicity (rough)", ALPHA, "eV^-1")
show("Share with nonparabolicity", 100 * share(*nonparabolic_parts), "%", 5)
show("Share with carrier screening", 100 * share(*screened_parts), "%", 5)
show("Operating temperature", TEMPERATURE, "K")
show("Share at operating temperature", 100 * share(*warm_parts), "%", 5)
show("Share, image+nonparabolic+300 K", 100 * share(*combined_parts), "%", 5)
show("Resistivity, same combination", resistivity(channel_density(*combined_parts)), "ohm cm2")
show("Mean donor spacing", N**(-1 / 3), "nm")
for doping, fraction in zip(dopings, doping_shares):
    show(f"WKB share at 0 K, {doping:.0e} cm^-3", 100 * fraction, "%", 5)
show("WKB share at 300 K, 1e15 cm^-3", 100 * thermionic_share, "%")
print("all assertions hold")
```

Printed output:

```
Barrier above metal Fermi level: 0.5 eV
Donor density: 1e+20 cm^-3
Transverse mass (rough): 0.19 electron masses
Longitudinal mass (rough): 0.92 electron masses
Relative permittivity (rough): 11.7
Density-of-states mass per valley: 0.3214 electron masses
Bulk Fermi energy at 0 K: 0.07402 eV
Total band bending: 0.574 eV
Rough silicon gap: 1.1 eV
Depletion width: 2.725 nm
Depletion width converted: 27.25 angstrom
Peak field: 4.214 MV/cm
E00, light normal mass: 0.1245 eV
E00, heavy normal mass: 0.05659 eV
Action at Fermi level, light: 3.302
Action at Fermi level, heavy: 7.265
Action ratio heavy/light: 2.2
WKB transmission, light: 0.03683
WKB transmission, heavy: 0.0006996
Transmission ratio light/heavy: 52.64
Supply ratio four/two valleys: 4.401
Energy integral, light: 1.63 meV
Energy integral, heavy: 0.01937 meV
Four-valley share, supply only: 81.48 %
Four-valley share, lower bound: 99.57 %
Four-valley share, WKB at 0 K: 99.731 %
Six-valley sum share: 99.731 %
WKB contact resistivity at 0 K: 2.261e-08 ohm cm2
Two-valley-only resistivity: 8.396e-06 ohm cm2
Thick-barrier log error, light: 0.005601
Thick-barrier log error, heavy: 0.0009671
Chosen metal Fermi energy: 10 eV
Four-valley parallel wavevector: 9.836 nm^-1
Free-electron threshold at valley center: 3.686 eV
Wave-equation share at 0 K: 99.868 %
Wave-equation resistivity at 0 K: 1.054e-08 ohm cm2
Image-force barrier lowering: 0.2218 eV
Share with image force: 99.329 %
Resistivity with image force: 1.038e-08 ohm cm2
Nonparabolicity (rough): 0.5 eV^-1
Share with nonparabolicity: 99.634 %
Share with carrier screening: 99.797 %
Operating temperature: 300 K
Share at operating temperature: 99.451 %
Share, image+nonparabolic+300 K: 98.543 %
Resistivity, same combination: 7.46e-09 ohm cm2
Mean donor spacing: 2.154 nm
WKB share at 0 K, 3e+19 cm^-3: 99.995 %
WKB share at 0 K, 1e+20 cm^-3: 99.731 %
WKB share at 0 K, 3e+20 cm^-3: 98.149 %
WKB share at 0 K, 1e+21 cm^-3: 94.507 %
WKB share at 300 K, 1e15 cm^-3: 82.45 %
all assertions hold
```
